# Forward exposure at the centre of an electron-beam line: verification in Python

```python
"""Forward exposure at the centre of a long electron-beam line.

Result under test: for a forward profile exp(-r^2/alpha^2), a long line of
full width 2*alpha receives erf(1) = 0.8427 of the forward exposure of a
wide area written at the same dose.
Symbols: alpha = 1/e radius of the forward profile, w = half-width of line,
beta = 1/e radius of the backscatter profile, eta = backscattered exposure
divided by forward exposure for a wide area, dose = charge per area.
Forward exposure is expressed as an equivalent dose.
Example parameters are assumed; beta and eta are of the order expected for
a quartz photomask at 50 keV.
"""
import math
import numpy as np
from scipy.constants import e as electron_charge
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

alpha = 25.0          # nm
w = alpha             # nm, so the full width is 2*alpha
dose = 30.0           # uC/cm2
beta = 9000.0         # nm
eta = 0.55
beam_energy = 50.0    # keV, names the regime only
pitch = 5.0           # nm
tail_weight = 0.10    # assumed share of forward exposure in a tail
tail_range = 300.0    # nm, assumed


def strip_fraction(half_width, spread):
    """Share of a round Gaussian inside a centred strip, summed over circles."""
    a = half_width / spread
    inner = quad(lambda u: 2 * u * math.exp(-u * u), 0, a)[0]

    def outer_integrand(s):
        # radius u = a + s^2 removes the square-root behaviour at u = a
        u = a + s * s
        angle_share = 2 / math.pi * math.asin(min(1.0, a / u))
        return 2 * u * math.exp(-u * u) * angle_share * 2 * s

    outer = quad(outer_integrand, 0, 3, epsabs=1e-12, limit=300)[0]
    return inner + outer


# Normalisation and wide-area limit
volume = quad(lambda r: 2 * math.pi * r * math.exp(-(r / alpha) ** 2),
              0, 10 * alpha)[0]
assert abs(volume / (math.pi * alpha ** 2) - 1) < 1e-9
wide = strip_fraction(10 * alpha, alpha)
assert abs(wide - 1) < 1e-9

# Main result, and the same law at other widths
ratio = strip_fraction(w, alpha)
assert abs(ratio - math.erf(1)) < 1e-9
for scaled_width in (0.3, 0.7, 1.6):
    direct = strip_fraction(scaled_width * alpha, alpha)
    assert abs(direct - math.erf(scaled_width)) < 1e-9
assert round(100 * ratio, 1) == 84.3

# Alternating series with its error bound
partial_sums = []
total = 0.0
for n in range(7):
    total += (-1) ** n / (math.factorial(n) * (2 * n + 1))
    partial_sums.append(2 / math.sqrt(math.pi) * total)
series_bound = 2 / math.sqrt(math.pi) / (math.factorial(7) * 15)
assert abs(ratio - partial_sums[-1]) < series_bound

# Finite length, tested by a double integral of the round profile
short_length = 3 * alpha
finite = dblquad(
    lambda y, x: math.exp(-(x * x + y * y) / alpha ** 2)
    / (math.pi * alpha ** 2),
    -w, w, -short_length / 2, short_length / 2)[0]
assert abs(finite - math.erf(1) * math.erf(short_length / (2 * alpha))) < 1e-8
minimum_length = brentq(
    lambda length: math.erf(1) * math.erf(length / (2 * alpha)) - 0.8425,
    alpha, 20 * alpha)

# Two different quantities that are easily confused with the result
disc = quad(lambda r: 2 * r / alpha ** 2 * math.exp(-(r / alpha) ** 2),
            0, alpha)[0]
assert abs(disc - (1 - math.exp(-1))) < 1e-10
sigma_reading = strip_fraction(alpha, math.sqrt(2) * alpha)
assert abs(sigma_reading - math.erf(1 / math.sqrt(2))) < 1e-9

# Doses in the example
centre_exposure = dose * ratio
forward_matched_dose = dose / ratio

# Backscatter
back_share = strip_fraction(w, beta)
assert abs(back_share - math.erf(w / beta)) < 1e-9
line_total = dose * (ratio + eta * back_share)
pad_total = dose * (1 + eta)
total_ratio = line_total / pad_total
total_matched_dose = dose / total_ratio

# Forward tail and change of blur at fixed line width
tail_ratio = ((1 - tail_weight) * ratio
              + tail_weight * strip_fraction(w, tail_range))
ratio_more_blur = strip_fraction(w, 1.1 * alpha)
ratio_less_blur = strip_fraction(w, 0.9 * alpha)

# Discrete spots
x_spots = np.arange(-w + pitch / 2, w, pitch)
y_spots = np.arange(-12 * alpha + pitch / 2, 12 * alpha, pitch)
xx, yy = np.meshgrid(x_spots, y_spots)
pixel_ratio = float(np.sum(np.exp(-(xx ** 2 + yy ** 2) / alpha ** 2))
                    * pitch ** 2 / (math.pi * alpha ** 2))
pixel_shift = pitch ** 2 / (6 * alpha ** 2 * math.e * math.sqrt(math.pi))
# The omitted fourth-order midpoint term is a few parts per million here.
assert abs(pixel_ratio - ratio - pixel_shift) < 2e-5

# Shot noise: formula against random placement of electrons.
# Both give every electron the whole averaged profile. A real electron exposes
# a narrower region around its own track, so the real fluctuation is larger.
density = dose * 1e-6 / electron_charge / 1e14    # electrons per nm2
noise = math.sqrt(math.erf(math.sqrt(2))
                  / (2 * math.pi * alpha ** 2 * density)) / math.erf(1)
rng = np.random.default_rng(7)
half_length = 5 * alpha
mean_count = density * 2 * w * 2 * half_length
trials = 1000
samples = np.empty(trials)
for k in range(trials):
    count = rng.poisson(mean_count)
    x = rng.uniform(-w, w, count)
    y = rng.uniform(-half_length, half_length, count)
    samples[k] = np.exp(-(x * x + y * y) / alpha ** 2).sum()
samples /= math.pi * alpha ** 2 * density
random_mean = samples.mean()
random_noise = samples.std(ddof=1) / random_mean
# Sampling errors: about 0.0004 in the mean, 2.2 percent in the noise.
assert abs(random_mean - ratio) < 0.002
assert abs(random_noise / noise - 1) < 0.10

print(f"Beam energy (regime): {beam_energy:.0f} keV")
print(f"Forward range alpha: {alpha:.0f} nm")
print(f"Line width: {2 * w:.0f} nm")
print(f"Written dose: {dose:.1f} uC/cm2")
print(f"Backscatter range beta: {beta:.0f} nm")
print(f"Backscatter ratio eta: {eta:.2f}")
print(f"Integral of forward profile: {volume:.1f} nm2")
print(f"Wide-area share, strip of width 20 alpha: {wide:.6f}")
print(f"Line-centre share, sum over circles: {ratio:.6f}")
print(f"erf(1): {math.erf(1):.6f}")
print(f"Line-centre share in percent: {100 * ratio:.1f} %")
for n, value in enumerate(partial_sums, 1):
    print(f"Series for erf(1), {n} terms: {value:.6f}")
print(f"Error bound after 7 terms: {series_bound:.1e}")
print(f"Share at midpoint for length 3 alpha: {finite:.4f}")
print(f"Least length that rounds to 84.3 %: {minimum_length:.0f} nm")
print(f"Least length / alpha: {minimum_length / alpha:.2f}")
print(f"Disc of radius alpha, share: {disc:.4f}")
print(f"Share if alpha were a standard deviation: {sigma_reading:.4f}")
print(f"Forward exposure at line centre: {centre_exposure:.2f} uC/cm2")
print(f"Dose restoring forward exposure: {forward_matched_dose:.2f} uC/cm2")
print(f"Dose factor, forward only: {1 / ratio:.4f}")
print(f"Backscatter share collected by line: {back_share:.5f}")
print(f"Total exposure at line centre: {line_total:.2f} uC/cm2")
print(f"Total exposure in very wide pad: {pad_total:.2f} uC/cm2")
print(f"Ratio of total exposures: {total_ratio:.4f}")
print(f"Line dose matching pad total: {total_matched_dose:.2f} uC/cm2")
print(f"Assumed tail weight: {tail_weight:.2f}")
print(f"Assumed tail range: {tail_range:.0f} nm")
print(f"Forward share with tail: {tail_ratio:.4f}")
print(f"Forward share, alpha 10 % larger: {ratio_more_blur:.4f}")
print(f"Forward share, alpha 10 % smaller: {ratio_less_blur:.4f}")
print(f"Pixel pitch: {pitch:.0f} nm")
print(f"Forward share with discrete spots: {pixel_ratio:.5f}")
print(f"Predicted pixel shift of share: {pixel_shift:.5f}")
print(f"Electron density: {density:.3f} per nm2")
print(f"Relative shot noise, whole profile per electron, formula: {100 * noise:.2f} %")
print(f"Relative shot noise, whole profile per electron, random placement: {100 * random_noise:.2f} %")
print(f"Mean share, random placement: {random_mean:.4f}")
print("verified")
```

Running it gives:

```
Beam energy (regime): 50 keV
Forward range alpha: 25 nm
Line width: 50 nm
Written dose: 30.0 uC/cm2
Backscatter range beta: 9000 nm
Backscatter ratio eta: 0.55
Integral of forward profile: 1963.5 nm2
Wide-area share, strip of width 20 alpha: 1.000000
Line-centre share, sum over circles: 0.842701
erf(1): 0.842701
Line-centre share in percent: 84.3 %
Series for erf(1), 1 terms: 1.128379
Series for erf(1), 2 terms: 0.752253
Series for erf(1), 3 terms: 0.865091
Series for erf(1), 4 terms: 0.838225
Series for erf(1), 5 terms: 0.843449
Series for erf(1), 6 terms: 0.842594
Series for erf(1), 7 terms: 0.842714
Error bound after 7 terms: 1.5e-05
Share at midpoint for length 3 alpha: 0.8141
Least length that rounds to 84.3 %: 130 nm
Least length / alpha: 5.20
Disc of radius alpha, share: 0.6321
Share if alpha were a standard deviation: 0.6827
Forward exposure at line centre: 25.28 uC/cm2
Dose restoring forward exposure: 35.60 uC/cm2
Dose factor, forward only: 1.1867
Backscatter share collected by line: 0.00313
Total exposure at line centre: 25.33 uC/cm2
Total exposure in very wide pad: 46.50 uC/cm2
Ratio of total exposures: 0.5448
Line dose matching pad total: 55.07 uC/cm2
Assumed tail weight: 0.10
Assumed tail range: 300 nm
Forward share with tail: 0.7678
Forward share, alpha 10 % larger: 0.8014
Forward share, alpha 10 % smaller: 0.8839
Pixel pitch: 5 nm
Forward share with discrete spots: 0.84409
Predicted pixel shift of share: 0.00138
Electron density: 1.872 per nm2
Relative shot noise, whole profile per electron, formula: 1.35 %
Relative shot noise, whole profile per electron, random placement: 1.31 %
Mean share, random placement: 0.8431
verified
```
